**Exact first-passage time of a reversed nucleus against the parabolic-barrier rate**

The program treats a patch of $n$ reversed cells with energy $F(n)=4g\sqrt n-fn$, where $g$ is the energy per cell edge and $f$ the field gain per cell. It asserts that the double-sum formula for the mean time $\tau$ from $n=0$ to $n=N$ agrees with a high-precision linear solve, and with a stochastic simulation at a low barrier ($334.2\pm2.3$ against 333.9, in units of the inverse attempt frequency). It also asserts the residence times, the return probabilities, and the equality of $1/\tau$ with the slowest decay rate for a high barrier. Quadrature confirms that the continuum barrier integral equals its parabolic value, so the remaining barrier error comes from the finite step of one cell. That error is close to $-(\phi^*+3)/(16n^{*2})$, where $n^*$ is the critical size and $\phi^*$ the barrier in units of $k_BT$; the program asserts this law for the full rate error at 1 and 2 MV/cm, and for the barrier sum alone on a broad barrier. In that broad case the time spent in small patches adds a larger error of opposite sign, so the law does not give the full rate error there. For the example at 2 MV/cm the exact time is 20.2 µs and the parabolic rate is 3.3% too low. The example assigns 50 µC/cm² to a polar layer half a cell wide. In hafnia this value is an average over the whole cell, and the polar half carries nearly the whole dipole. The field gain would then be about $2f$ and the time about 0.5 ns, so 20.2 µs is a model value and not an estimate for hafnia. With Metropolis rates the parabolic rate is instead 20% too high, close to the Zeldovich factor of 0.19. The output also shows that changes in field, temperature, edge energy, patch shape and end charge move the time by far more than the parabolic error.

## Verification by program

```python
"""Mean first-passage time of a reversed nucleus in a polar layer of hafnia.

Result under test: for a birth-death chain n = 0..N (0 reflecting, N absorbing)
    tau = sum_n R_n sum_{m<=n} exp(-phi_m),  R_n = exp((phi_n+phi_{n+1})/2)/(nu s_n)
and the parabolic-barrier rate J_p = nu s(n*) Z exp(-phi*) obeys
    J_p tau - 1 ~ -(phi* + 3)/(16 n*^2)   for F(n) = 4 g sqrt(n) - f n,
if the barrier is high and broad and tau/(sum_n R_n) - 1 is much smaller
than the right side.
Symbols: n reversed cells, F energy, phi = F/kT, g energy per cell edge,
f field gain per cell, s_n = 4 sqrt(n+1/2) edge sites of the bond (n, n+1),
nu attempt frequency, n* and phi* size and height of the barrier top,
Z Zeldovich factor.  Chain times are in units of 1/nu, energies in eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

# ---------- round model parameters ------------------------------------------
# The polarization is applied to the half-cell layer. In hafnia 50 uC/cm2 is a
# cell average and the polar half carries nearly the whole dipole, so the real
# field gain would be about twice the one used here.
polarization = 50.0      # uC/cm2
field = 2.0              # MV/cm
temperature = 300.0      # K
cell_side = 0.5          # nm
layer_width = 0.25       # nm
edge_energy = 0.10       # eV per cell edge
attempt = 1.0e13         # Hz
permittivity = 30.0      # relative
film = 10.0              # nm, thickness and grain width
breakdown = 4.0          # MV/cm, rough
boltzmann = const.k / const.e
kT = boltzmann * temperature
n_full = int(round((film / cell_side) ** 2))


def field_gain(field_mv_cm):
    volume = cell_side**2 * layer_width * 1e-27
    return 2 * polarization * 1e-2 * field_mv_cm * 1e8 * volume / const.e


def smooth_energy(n, g, f):
    return 4 * g * np.sqrt(n) - f * n


def bond_sites(n_abs):
    return 4 * np.sqrt(np.arange(n_abs) + 0.5)


def residence_times(phi, sites=None, metropolis=False):
    """Mean time spent in each state 0..N-1, start in 0, absorption in N."""
    sites = bond_sites(len(phi) - 1) if sites is None else sites
    if metropolis:
        bond_phi = np.maximum(phi[:-1], phi[1:])
    else:
        bond_phi = (phi[:-1] + phi[1:]) / 2
    exponent = (bond_phi - np.log(sites))[None, :] - phi[:-1, None]
    upper = np.triu(np.ones_like(exponent, dtype=bool))
    return np.exp(np.where(upper, exponent, -np.inf)).sum(axis=1)


def step_rates(phi):
    sites = bond_sites(len(phi) - 1)
    half = np.diff(phi) / 2
    up = sites * np.exp(-half)
    down = np.concatenate([[0.0], (sites * np.exp(half))[:-1]])
    return up, down


def parabolic(energy, kt, low=0.5, high=150.0):
    """Top, barrier, Zeldovich factor and time from a numerical parabola."""
    top = minimize_scalar(lambda x: -energy(x), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-8}).x
    h = 1e-3 * top
    curvature = (energy(top + h) - 2 * energy(top) + energy(top - h)) / h**2
    zeldovich = np.sqrt(-curvature / (2 * np.pi * kt))
    barrier = energy(top)
    time = np.exp(barrier / kt) / (4 * np.sqrt(top) * zeldovich)
    return top, barrier, zeldovich, time


sizes = np.arange(n_full + 1)
gain = field_gain(field)
phi_main = smooth_energy(sizes, edge_energy, gain) / kT
stay = residence_times(phi_main)
tau = stay.sum()
top, barrier, zeldovich, tau_par = parabolic(
    lambda x: smooth_energy(x, edge_energy, gain), kT)
phi_top = barrier / kT

# ---------- closed forms of the barrier top against the numerical search ----
assert abs(top / (2 * edge_energy / gain) ** 2 - 1) < 1e-4
assert abs(barrier / (4 * edge_energy**2 / gain) - 1) < 1e-8
assert abs(zeldovich / (np.sqrt(phi_top / np.pi) / (2 * top)) - 1) < 1e-4

# ---------- exact time against a high-precision solve of the chain ----------
mp.mp.dps = 50
n_small = 40
up, down = step_rates(phi_main[:n_small + 1])
matrix = mp.zeros(n_small)
for n in range(n_small):
    matrix[n, n] = mp.mpf(up[n]) + mp.mpf(down[n])
    if n + 1 < n_small:
        matrix[n, n + 1] = -mp.mpf(up[n])
    if n > 0:
        matrix[n, n - 1] = -mp.mpf(down[n])
tau_solve = float(mp.lu_solve(matrix, mp.ones(n_small, 1))[0])
tau_small = residence_times(phi_main[:n_small + 1]).sum()
assert abs(tau_small / tau_solve - 1) < 1e-10

# ---------- 1/tau against the slowest decay rate of the chain ---------------
up, down = step_rates(phi_main[:101])
slowest = eigh_tridiagonal(up + down, -np.sqrt(up[:-1] * down[1:]),
                           eigvals_only=True, select="i",
                           select_range=(0, 0))[0]
tau_100 = residence_times(phi_main[:101]).sum()
assert abs(slowest * tau_100 - 1) < 1e-3   # rounding of a tiny eigenvalue

# ---------- low barrier: simulation, residence times, return chances --------
n_low = 20
phi_low = smooth_energy(np.arange(n_low + 1), 0.04, 0.04) / kT
up, down = step_rates(phi_low)
stay_low = residence_times(phi_low)
generator = np.diag(up + down) - np.diag(up[:-1], 1) - np.diag(down[1:], -1)
assert np.allclose(np.linalg.inv(generator)[0], stay_low, rtol=1e-8)
source = np.zeros(n_low - 1)
source[0] = down[1]
back = np.linalg.solve(generator[1:, 1:], source)
resist = np.exp((phi_low[:-1] + phi_low[1:]) / 2) / bond_sites(n_low)
back_formula = np.cumsum(resist[::-1])[::-1] / resist.sum()
assert np.allclose(back, back_formula[1:], rtol=1e-7, atol=1e-12)

rng = np.random.default_rng(7)
walkers = 20000
position = np.zeros(walkers, dtype=int)
clock = np.zeros(walkers)
finished = []
while position.size:
    total = up[position] + down[position]
    clock += rng.exponential(size=position.size) / total
    grows = rng.random(position.size) < up[position] / total
    position = position + np.where(grows, 1, -1)
    done = position == n_low
    if done.any():
        finished.append(clock[done])
        position, clock = position[~done], clock[~done]
passage = np.concatenate(finished)
sim_mean = passage.mean()
sim_error = passage.std() / np.sqrt(walkers)
assert abs(sim_mean - stay_low.sum()) < 4 * sim_error

# ---------- continuum barrier integral against the parabola -----------------
integral = quad(lambda y: np.exp(smooth_energy(y, edge_energy, gain) / kT
                                 - phi_top) / (4 * np.sqrt(y)),
                0, 100, points=[top, 3 * top], limit=300)[0]
continuum_ratio = integral * 4 * np.sqrt(top) * zeldovich
assert abs(continuum_ratio - 1) < 1e-5

# ---------- lattice laws on a broad, high barrier ---------------------------
wide_top, wide_phi = 60.0, 30.0
root = np.sqrt(np.arange(401) / wide_top)
phi_wide = wide_phi * (2 * root - root**2)
sites = bond_sites(400)
r_par = 0.5 * np.sqrt(wide_top * np.pi / wide_phi) * np.exp(wide_phi)
r_sym = (np.exp((phi_wide[:-1] + phi_wide[1:]) / 2) / sites).sum()
r_met = (np.exp(np.maximum(phi_wide[:-1], phi_wide[1:])) / sites).sum()
coefficient = 16 * wide_top**2 * (1 - r_sym / r_par)
assert abs(coefficient - (wide_phi + 3)) < 1.0
z_wide = np.sqrt(wide_phi / np.pi) / (2 * wide_top)
assert abs((r_met / r_par - 1) / z_wide - 1) < 0.06

# ---------- field sweep -----------------------------------------------------
sweep = []
for e_field in (1.0, 2.0, 3.0, 4.0):
    f = field_gain(e_field)
    t_exact = residence_times(smooth_energy(sizes, edge_energy, f) / kT).sum()
    n_top, f_top, _, t_par = parabolic(
        lambda x: smooth_energy(x, edge_energy, f), kT)
    error = t_exact / t_par - 1
    law = -(f_top / kT + 3) / (16 * n_top**2)
    sweep.append((e_field, n_top, f_top / kT, t_exact / attempt, error, law))
for row in sweep[:2]:
    assert abs(row[4] / row[5] - 1) < 0.10


# ---------- neglected effects -----------------------------------------------
def time_ratio(g=edge_energy, f=gain, kt=kT):
    return residence_times(smooth_energy(sizes, g, f) / kt).sum() / tau


hot = 358.0
ratio_hot = time_ratio(kt=boltzmann * hot)
ratio_field = time_ratio(f=0.9 * gain)
g_long, g_short = edge_energy * 4 / 3, edge_energy * 2 / 3
best_shape = minimize_scalar(lambda a: 2 * (g_long * a + g_short * 9 / a),
                             bounds=(0.5, 20), method="bounded").fun
assert abs(best_shape / (4 * np.sqrt(g_long * g_short * 9)) - 1) < 1e-6
ratio_aniso = time_ratio(g=np.sqrt(g_long * g_short))
seed_sites = bond_sites(n_full)
seed_sites[0] = 1.0
ratio_seed = residence_times(phi_main, sites=seed_sites).sum() / tau
ratio_metro = residence_times(phi_main, metropolis=True).sum() / tau_par

whole_perimeter = 2 * np.ceil(2 * np.sqrt(sizes))
phi_whole = (edge_energy * whole_perimeter - gain * sizes) / kT
ratio_whole = residence_times(phi_whole).sum() / tau

# all connected shapes of up to 10 cells, counted once per lattice site
shapes = {frozenset([(0, 0)])}
counted = []
neighbours = ((1, 0), (-1, 0), (0, 1), (0, -1))
for n in range(1, 11):
    perimeters = np.array([sum((x + dx, y + dy) not in s for x, y in s
                               for dx, dy in neighbours) for s in shapes])
    assert perimeters.min() == whole_perimeter[n]
    weight = np.exp(-edge_energy * perimeters / kT).sum()
    counted.append(-gain * n - kT * np.log(weight))
    if n == 4:
        assert len(shapes) == 19
    if n == 10:
        break
    larger = set()
    for s in shapes:
        for x, y in s:
            for dx, dy in neighbours:
                cell = (x + dx, y + dy)
                if cell not in s:
                    grown = list(s) + [cell]
                    x0 = min(c[0] for c in grown)
                    y0 = min(c[1] for c in grown)
                    larger.add(frozenset((a - x0, b - y0) for a, b in grown))
    shapes = larger
counted_top = int(np.argmax(counted)) + 1
counted_barrier = max(counted)
whole_barrier = phi_whole.max() * kT

# bound charge on the two patch ends normal to the polarization
nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2


def strip_pair(width, length, distance):
    """Integral of 1/r over two parallel rectangles at a given distance."""
    x = width * nodes**2
    rho = np.sqrt(x**2 + distance**2)
    inner = length * np.arcsinh(length / rho) - np.hypot(rho, length) + rho
    return 4 * np.sum(weights * 2 * width * nodes * (width - x) * inner)


g8, w8 = np.polynomial.legendre.leggauss(8)
g8, w8 = (g8 + 1) / 2, w8 / 2
ga, gb, gc, gd = np.meshgrid(g8, g8, g8, g8, indexing="ij")
w4 = np.einsum("i,j,k,l->ijkl", w8, w8, w8, w8)
brute = np.sum(w4 / np.sqrt(0.25 * (ga - gb)**2 + (gc - gd)**2 + 1)) * 0.25
assert abs(strip_pair(0.5, 1.0, 1.0) / brute - 1) < 1e-6

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
end_charge = 2 * polarization * 1e-2 * 1e-18 / const.e       # e/nm2


def end_energy(n):
    side = cell_side * np.sqrt(n)
    return (coulomb * end_charge**2 / permittivity
            * (strip_pair(layer_width, side, 0.0)
               - strip_pair(layer_width, side, side)))


end_top = end_energy(top)


def charged_energy(n):
    """Edge energy matched at the old top; only its size dependence is new."""
    return (smooth_energy(n, edge_energy, gain) + end_energy(n)
            - end_top * np.sqrt(n / top))


phi_charged = np.array([0.0] + [charged_energy(n) for n in sizes[1:]]) / kT
tau_charged = residence_times(phi_charged).sum()
top_c, barrier_c, _, tau_par_c = parabolic(charged_energy, kT)
crossover = const.h * attempt / (2 * np.pi * const.k)

# ---------- output ----------------------------------------------------------
edge_wall = edge_energy * const.e / (cell_side * layer_width * 1e-18) * 1e3
resistance = (np.exp((phi_main[:-1] + phi_main[1:]) / 2)
              / bond_sites(n_full)).sum()
print(f"polarization {polarization:.0f} uC/cm2, field {field:.1f} MV/cm")
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"cell side {cell_side} nm, layer width {layer_width} nm")
print(f"edge energy {edge_energy:.2f} eV per cell = {edge_wall:.0f} mJ/m2")
print(f"attempt frequency {attempt:.1e} Hz, absorbing size {n_full} cells")
print(f"field gain per cell f {gain:.5f} eV")
print(f"critical size n* {top:.3f} cells")
print(f"barrier F* {barrier:.4f} eV = {phi_top:.3f} kT")
print(f"Zeldovich factor Z {zeldovich:.4f}, 1/Z {1/zeldovich:.3f}")
print(f"exact time {tau/attempt:.5e} s")
print(f"parabolic time {tau_par/attempt:.5e} s")
print(f"exact rate {attempt/tau:.5e} 1/s")
print(f"parabolic rate {attempt/tau_par:.5e} 1/s")
print(f"error of parabolic rate {100*(tau/tau_par-1):.3f} %")
print(f"error by law {-100*(phi_top+3)/(16*top**2):.3f} %")
print(f"leading part f^3/(64 g^2 kT) "
      f"{100*gain**3/(64*edge_energy**2*kT):.3f} %")
print(f"barrier factor R_tot/R_par {resistance/tau_par:.6f}")
print(f"occupation factor Q minus 1: {tau/resistance-1:.3e}")
print(f"time spent above n* {stay[sizes[:-1] > top].sum()/attempt:.3e} s")
print(f"continuum integral/parabola minus 1: {continuum_ratio-1:.1e}")
print(f"slowest decay rate times tau {slowest*tau_100:.6f}")
print(f"N=40: formula/linear solve minus 1: {tau_small/tau_solve-1:.1e}")
print(f"low barrier (g=f=0.04 eV, N=20): formula {stay_low.sum():.2f} /nu")
print(f"  simulation {sim_mean:.2f} +- {sim_error:.2f} /nu, {walkers} runs")
print(f"wide barrier n*=60, phi*=30: 16n*^2(1-R/R_par) {coefficient:.3f}")
print(f"  Metropolis excess {r_met/r_par-1:.5f}, Z {z_wide:.5f}")
print("sweep: MV/cm, n*, F*/kT, exact time s, error %, law %")
for row in sweep:
    print(f"  {row[0]:.0f}  {row[1]:.3f}  {row[2]:.2f}  {row[3]:.3e}  "
          f"{100*row[4]:.2f}  {100*row[5]:.2f}")
print("neglected effects, exact time relative to the example:")
print(f"  at {hot:.0f} K: {ratio_hot:.4f}")
print(f"  field 10 % lower: {ratio_field:.3f}")
print(f"  edge energies 2:1, same mean: {ratio_aniso:.4f}")
print(f"  seed step with one site: {ratio_seed:.6f}")
print(f"  whole-number perimeter, one shape: {ratio_whole:.2f}")
print(f"  its barrier {whole_barrier:.4f} eV")
print(f"  all shapes counted to n=10: top n={counted_top}, "
      f"{counted_barrier:.4f} eV")
print(f"  shift from smooth barrier {(counted_barrier-barrier)/kT:.2f} kT")
print(f"  size-dependent end charge: {tau_charged/tau:.2f}")
print(f"  its n* {top_c:.2f} cells, barrier {barrier_c:.4f} eV")
print(f"  its parabolic-rate error {100*(tau_charged/tau_par_c-1):.2f} %")
print(f"  end-charge energy at old n* {end_top:.3f} eV, "
      f"edge total {4*edge_energy*np.sqrt(top):.3f} eV")
print(f"Metropolis rule: parabolic-rate error {100*(ratio_metro-1):.2f} %")
print(f"tunnelling crossover temperature {crossover:.1f} K")
print(f"field/breakdown field (rough {breakdown:.0f} MV/cm) "
      f"{field/breakdown:.2f}")
print(f"first nucleus among {n_full} sites {tau/attempt/n_full:.3e} s")
print("tests ok")
```

Printed output:

```
polarization 50 uC/cm2, field 2.0 MV/cm
temperature 300 K, kT 0.02585 eV
cell side 0.5 nm, layer width 0.25 nm
edge energy 0.10 eV per cell = 128 mJ/m2
attempt frequency 1.0e+13 Hz, absorbing size 400 cells
field gain per cell f 0.07802 eV
critical size n* 6.571 cells
barrier F* 0.5127 eV = 19.832 kT
Zeldovich factor Z 0.1912, 1/Z 5.231
exact time 2.02224e-05 s
parabolic time 2.09226e-05 s
exact rate 4.94502e+04 1/s
parabolic rate 4.77953e+04 1/s
error of parabolic rate -3.346 %
error by law -3.304 %
leading part f^3/(64 g^2 kT) 2.870 %
barrier factor R_tot/R_par 0.966531
occupation factor Q minus 1: 4.079e-06
time spent above n* 4.000e-13 s
continuum integral/parabola minus 1: 1.5e-07
slowest decay rate times tau 1.000000
N=40: formula/linear solve minus 1: 2.2e-16
low barrier (g=f=0.04 eV, N=20): formula 333.85 /nu
  simulation 334.18 +- 2.34 /nu, 20000 runs
wide barrier n*=60, phi*=30: 16n*^2(1-R/R_par) 33.437
  Metropolis excess 0.02671, Z 0.02575
sweep: MV/cm, n*, F*/kT, exact time s, error %, law %
  1  26.286  39.66  1.209e+04  -0.39  -0.39
  2  6.571  19.83  2.022e-05  -3.35  -3.30
  3  2.921  13.22  2.025e-08  -11.92  -11.89
  4  1.643  9.92  5.117e-10  -29.95  -29.91
neglected effects, exact time relative to the example:
  at 358 K: 0.0441
  field 10 % lower: 9.640
  edge energies 2:1, same mean: 0.1098
  seed step with one site: 1.000002
  whole-number perimeter, one shape: 22.27
  its barrier 0.6539 eV
  all shapes counted to n=10: top n=7, 0.5739 eV
  shift from smooth barrier 2.37 kT
  size-dependent end charge: 8.58
  its n* 12.23 cells, barrier 0.5646 eV
  its parabolic-rate error -1.17 %
  end-charge energy at old n* 0.727 eV, edge total 1.025 eV
Metropolis rule: parabolic-rate error 20.14 %
tunnelling crossover temperature 76.4 K
field/breakdown field (rough 4 MV/cm) 0.50
first nucleus among 400 sites 5.056e-08 s
tests ok
```
